# Thermal tunnelling through an inverted parabola and its divergence temperature

## A case that can be seen at once

A carrier of energy $E$ meets a barrier whose top is an inverted parabola of height $V_0$ and frequency $\omega$. Measure energy from the top, $\varepsilon=E-V_0$. The transmission probability, derived below, is

$$\mathcal T(\varepsilon)=\frac{1}{1+e^{-2\pi\varepsilon/\hbar\omega}} .$$

Choose the temperature $T$ so that $2\pi/\hbar\omega=2/kT$. With Boltzmann weight $e^{-\varepsilon/kT}$ and $s=\varepsilon/kT$, the flux per unit $s$ is

$$\frac{e^{-s}}{1+e^{-2s}}=\frac{1}{e^{s}+e^{-s}}=\frac{1}{2\cosh s}.$$

This is even in $s$, so half the flux passes below the top. Its integral over all $s$ is $\pi/2$. A classical particle crosses only for $s>0$, with integral $\int_0^\infty e^{-s}ds=1$. Tunnelling and over-barrier reflection together therefore multiply the flux by $\pi/2\approx1.57$.

At a general temperature the factor is

$$\kappa=\frac{x}{\sin x},\qquad x=\frac{\hbar\omega}{2kT},\qquad 0<x<\pi ,$$

and the case above is $x=\pi/2$. The factor diverges as $x\to\pi$, that is, as $T$ falls to

$$T_c=\frac{\hbar\omega}{2\pi k}.$$

## What is being compared

The potential is $V(X)=V_0-\tfrac12m\omega^2X^2$, with $X$ the position along the channel. The mass $m$ is constant, transport is coherent, and transverse motion separates from motion along $X$. The frequency is held fixed when $T$ changes.

In one transverse mode, states in $dk$ have density $dk/2\pi$ per unit length and velocity $\hbar^{-1}dE/dk$. Their product is $dE/(2\pi\hbar)$: the velocity cancels the density of states. The transmitted particle flux is then proportional to

$$\int \mathcal T(E)\,e^{-E/kT}\,dE .$$

The Boltzmann factor of the total energy splits into a longitudinal and a transverse part. The transverse sum, the spin factor and the chemical potential multiply the quantum and classical fluxes alike, so they cancel in the ratio

$$\kappa=\frac1{kT}\int_{-\infty}^{\infty}\mathcal T(\varepsilon)e^{-\varepsilon/kT}d\varepsilon .$$

The classical denominator is $\int_0^\infty e^{-\varepsilon/kT}d\varepsilon=kT$. Under a small bias that leaves the barrier shape unchanged, carriers injected from either side have the same $\mathcal T$, so the net current gains the same factor.

## Scattering by the parabola

Measure length in $\sqrt{\hbar/m\omega}$, momentum in $\sqrt{m\hbar\omega}$, time in $1/\omega$ and energy from the top in $\hbar\omega$, with $e=\varepsilon/\hbar\omega$. Then $[X,p]=i$ and $H=\tfrac12(p^2-X^2)$. Define

$$u=\frac{p+X}{\sqrt2},\qquad v=\frac{p-X}{\sqrt2}.$$

Keeping the order of the operators,

$$uv=\tfrac12(p^2-pX+Xp-X^2)=\tfrac12(p^2-X^2+i),$$
$$vu=\tfrac12(p^2+pX-Xp-X^2)=\tfrac12(p^2-X^2-i).$$

Hence $[u,v]=i$ and $H=\tfrac12(uv+vu)$.

The equations of motion $\dot X=p$, $\dot p=X$ give $\dot u=u$ and $\dot v=-v$. Since $X=(u-v)/\sqrt2$, the early motion is governed by $v$ and the late motion by $u$. A particle arriving from the left has early $X<0$ and $p>0$, hence $v>0$. At late times $u>0$ means transmitted and $u<0$ means reflected.

In the $v$ representation $u=i\,d/dv$, which satisfies $[u,v]=i$. The energy equation becomes

$$i\left(v\frac{d\phi}{dv}+\frac{\phi}{2}\right)=e\phi
\quad\Rightarrow\quad \phi(v)\propto v^{-1/2-ie}.$$

For incidence from the left, $\phi$ has this form for $v>0$ and vanishes for $v<0$. In the $u$ representation $v=-i\,d/du$, whose eigenfunctions are proportional to $e^{iuv}$. The outgoing amplitude is thus a Fourier integral. Adding a weak damping $e^{-\eta v}$, with $z=\eta-iu$,

$$\psi(u)\propto\int_0^\infty v^{-1/2-ie}e^{-zv}dv
=\Gamma(\tfrac12-ie)\,z^{-1/2+ie}.$$

For real positive $z$ this follows from substituting $w=zv$. Both sides are analytic for $\mathrm{Re}\,z>0$, so the equality extends to complex $z$ there. Now let $\eta\to0^+$:

- for $u>0$, $z=|u|e^{-i\pi/2}$ and $|z^{-1/2+ie}|=|u|^{-1/2}e^{\pi e/2}$;
- for $u<0$, $z=|u|e^{+i\pi/2}$ and $|z^{-1/2+ie}|=|u|^{-1/2}e^{-\pi e/2}$.

These moduli fix the probabilities. In a wave packet of narrow energy spread, each half-line carries a superposition of functions $|u|^{-1/2+ie}$, which are plane waves in the variable $\ln|u|$. By Parseval's theorem the weight on each half-line is proportional to the squared coefficient. Time evolution only stretches $u$, so it moves no weight across $u=0$. With $\mathcal R$ the reflection probability,

$$\frac{\mathcal T}{\mathcal R}=\frac{e^{\pi e}}{e^{-\pi e}}=e^{2\pi e},\qquad \mathcal T+\mathcal R=1,$$

and therefore $\mathcal T=1/(1+e^{-2\pi e})$. At the top the probability is one half. Direct integration of the wave equation at $e=-0.3$ gives 0.13182, equal to the formula to the digits shown.

## The thermal integral

Set $a=1/kT$ and $b=2\pi/\hbar\omega=1/kT_c$, so that $\pi a/b=x$. We need $\kappa=aI$ with

$$I=\int_{-\infty}^{\infty}\frac{e^{-a\varepsilon}}{1+e^{-b\varepsilon}}d\varepsilon .$$

Far above the top the integrand falls as $e^{-a\varepsilon}$. Far below, it behaves as $e^{(b-a)\varepsilon}$, which vanishes as $\varepsilon\to-\infty$ only if $b>a$. The integral therefore converges for $T>T_c$ and not otherwise.

For $b>a$, integrate around the rectangle between the real axis and the line $\mathrm{Im}\,\varepsilon=2\pi/b=\hbar\omega$. The vertical sides vanish as they move outward, by the same two estimates. On the upper side the denominator is unchanged and the numerator gains $e^{-2\pi ia/b}=e^{-2ix}$; that side is traversed backwards. The one enclosed pole is at $\varepsilon_0=i\pi/b$, where $e^{-b\varepsilon_0}=-1$. The derivative of the denominator there is $-be^{-b\varepsilon_0}=b$, so the residue is $e^{-ix}/b$. Hence

$$I(1-e^{-2ix})=\frac{2\pi i}{b}e^{-ix}.$$

Since $1-e^{-2ix}=2i\,e^{-ix}\sin x$, this gives $I=\pi/(b\sin x)$ and

$$\boxed{\kappa=\frac{\pi a/b}{\sin x}=\frac{x}{\sin x}},\qquad T>T_c .$$

For $x>\pi$ the expression $x/\sin x$ can still be evaluated, but it no longer represents the integral and has no meaning as a flux ratio.

## High temperature and the approach to $T_c$

For small $x$, $\sin x=x(1-x^2/6+\cdots)$, so

$$\kappa=1+\frac{x^2}{6}+\cdots=1+\frac{(\hbar\omega)^2}{24(kT)^2}+\cdots .$$

Near the divergence use $x=\pi T_c/T$. Then $\pi-x=\pi(T-T_c)/T$, and $\sin x=\sin(\pi-x)\approx\pi-x$, so

$$\kappa\approx\frac{\pi T_c/T}{\pi(T-T_c)/T}=\frac{T_c}{T-T_c}.$$

## Which energies carry the current

The maximum of the integrand follows from setting the derivative of its logarithm to zero:

$$-a+\frac{b}{1+e^{b\varepsilon}}=0
\quad\Rightarrow\quad
\varepsilon_*=kT_c\ln\left(\frac{T}{T_c}-1\right).$$

It lies at the top when $T=2T_c$, the opening case, and runs to $-\infty$ as $T\to T_c$. The mean crossing energy is

$$\langle\varepsilon\rangle=-\frac{d\ln I}{da}=\frac{d}{da}\ln\sin\frac{\pi a}{b}=\frac{\hbar\omega}{2}\cot x .$$

It too tends to $-\infty$ at $T_c$. There $a=b$, and the integrand becomes $1/(e^{a\varepsilon}+1)$, which tends to one far below the top. The growth of the Boltzmann population with depth exactly offsets the loss of transmission, so every deep energy slice adds the same amount. A parabola without a floor has infinitely many such slices, and this is the origin of the divergence.

## A barrier with a floor

Keep the same $\mathcal T$ but admit only energies above a floor $V_0$ below the top. At $T_c$,

$$\kappa_{\rm floor}(T_c)=\int_{-V_0}^{\infty}\frac{a\,d\varepsilon}{e^{a\varepsilon}+1}
=\Big[-\ln(1+e^{-a\varepsilon})\Big]_{-V_0}^{\infty}
=\ln\left(1+e^{V_0/kT_c}\right).$$

This is finite and close to $V_0/kT_c$ for a tall barrier. More generally, $\mathcal T\le1$ implies $\kappa\le e^{V_0/kT}$ for any barrier with such a floor, so no divergence occurs at $T>0$.

Below $T_c$ the lowest energies dominate. When $(a-b)V_0\gg1$ and the barrier is tall enough that $bV_0\gg1$, we may replace $\mathcal T$ by $e^{b\varepsilon}$, which gives

$$\kappa_{\rm floor}\approx\frac{a}{a-b}e^{(a-b)V_0}
=\frac{T_c}{T_c-T}\exp\left[\frac{V_0}{kT_c}\left(\frac{T_c}{T}-1\right)\right].$$

The classical flux contains $e^{-V_0/kT}$. Their product contains $e^{-V_0/kT_c}=e^{-2\pi V_0/\hbar\omega}$, whose exponent does not depend on temperature. In this model $T_c$ thus marks a crossover from thermally assisted flow near the top to tunnelling near the floor.

## A short silicon channel

Take $V_0=0.30$ eV, a base width $L=15$ nm, $T=300$ K and transport mass $0.19\,m_0$. These are rough values for a short silicon n-channel below threshold, on a (001) surface with transport along [100]. Matching $V=V_0[1-(2X/L)^2]$ to the parabola gives $\tfrac12m\omega^2=4V_0/L^2$, so

$$\hbar\omega=\frac{2\hbar}{L}\sqrt{\frac{2V_0}{m}}=65.4\ \text{meV}.$$

With $kT=25.85$ meV,

$$x=\frac{65.41}{2\times25.85}=1.265,\qquad \kappa=\frac{x}{\sin x}=1.33,$$
$$T_c=\frac{xT}{\pi}=\frac{1.265\times300\ \text{K}}{\pi}=121\ \text{K}.$$

The first quantum correction alone gives 1.27. About 39 per cent of the flux passes below the top. In units of the classical flux, tunnelling therefore adds about $0.39\times1.33\approx0.5$. The flux above the top is about $0.61\times1.33\approx0.8$, so reflection there removes about 0.2. The net gain is $\kappa-1=0.33$.

Solving the wave equation for this parabola cut off at flat leads gives 1.31. A smooth $\mathrm{sech}^2$ barrier of equal height and top curvature gives 1.34. The formula is therefore good to about one per cent for these two shapes at 300 K.

At $T_c$ they differ strongly. The floor estimate is 28.8, the solved cut parabola gives 36.9 and the $\mathrm{sech}^2$ barrier 9.2. The low last value has a simple cause: $\mathrm{sech}^2y=1-\tanh^2y\ge1-y^2$, so the smooth barrier is wider at every energy below the top, and deep tunnelling is weaker. At 77 K the low-temperature estimate gives $3.6\times10^7$, against $5.9\times10^7$ for the cut parabola and $6.3\times10^3$ for the smooth barrier. Top curvature alone no longer determines the current.

For $T>T_c$ the parabola result returns for tall barriers, but the height needed grows as $T$ nears $T_c$: at height $16V_0$ and fixed $\omega$ the $\mathrm{sech}^2$ result is still 2% low at 150 K and 14% low at 130 K. At 200 K and fixed $\omega$, the $\mathrm{sech}^2$ result lies 0.69% below $x/\sin x$ for height $4V_0$ and 0.19% below it for $16V_0$.

## The same barrier with a light mass

Keep $V_0$, $L$ and $T$ fixed and use $0.045\,m_0$, a rough InGaAs value. Since $\omega\propto m^{-1/2}$,

$$\hbar\omega=65.41\sqrt{0.19/0.045}=134.4\ \text{meV},\quad x=2.60,\quad T_c=248\ \text{K}.$$

The formula gives $\kappa=5.0$ and the solved cut parabola 5.3. The mean crossing energy is now 112 meV below the top, so the constant-mass assumption must be examined.

For a band with $E_k(1+\alpha E_k)=\hbar^2k^2/2m$, the decay constant at local depth $\delta$ below the band edge is proportional to $\sqrt{\delta(1-\alpha\delta)}\approx\sqrt\delta(1-\alpha\delta/2)$. For a carrier at depth $D$ below the top, $\delta=D(1-y^2)$ between the turning points $y=\pm1$. The tunnelling exponent is then multiplied by

$$1-\frac{\alpha D}{2}\,\frac{\int_{-1}^{1}(1-y^2)^{3/2}dy}{\int_{-1}^{1}(1-y^2)^{1/2}dy}
=1-\frac{\alpha D}{2}\,\frac{3\pi/8}{\pi/2}=1-\frac{3\alpha D}{8}.$$

Continue this factor above the top by setting $D=-\varepsilon$, an assumption, and integrate from the floor. With a rough $\alpha=1.2$ eV$^{-1}$, $\kappa$ rises from 4.6 (the value 5.0 reduced by cutting the integral at the floor) to 6.9 for normal incidence. Solving the wave equation for the cut parabola with the same band relation gives a larger rise, from 5.3 to about 10. The light-mass result is thus uncertain by about a factor of two. For silicon with a rough $\alpha=0.5$ eV$^{-1}$ the first estimate rises by less than one per cent, and the wave-equation result shifts by about −0.5 to +4 per cent across three ways of treating the varying mass in the kinetic term: a constant prefactor, or the form $\frac{d}{dX}\frac{1}{m^*}\frac{d}{dX}$ with $m^*=m(1+\alpha E_k)$ or $m^*=m(1+2\alpha E_k)$, where $E_k=E-V(X)$.

## What a real channel changes

Scattering is the largest omission sized here for silicon at 300 K. For a rough mobility of 200 cm²/Vs, the mean free path, taken as $2kT\mu/(qv)$ with $v=\sqrt{2kT/\pi m}$, is 8.4 nm. The potential stays within $kT$ of its top over a width $L\sqrt{kT/V_0}=4.4$ nm. A simple backscattering estimate, the mean free path divided by its sum with this width, $8.38/(8.38+4.40)\approx0.66$, lowers the current by about a third, comparable with the tunnelling gain. Two of silicon's valleys have a rough mass $0.92\,m_0$ along the channel, and for them $\kappa$ is only 1.06. For a sheet of carriers with one free transverse direction, a source Fermi level 0.05 eV above its band edge leaves the 300 K value at 1.31, but at 77 K it reduces the cut-parabola factor from $5.9\times10^7$ to $7.6\times10^6$.

The field at the barrier base is 0.80 MV/cm. This exceeds the roughly 0.3 MV/cm at which bulk silicon breaks down, but at small bias the whole drop is only 0.30 V, too little for a thermal carrier to gain the gap energy and ionize the lattice. With a rough gap of 1.1 eV, the channel valence edge rises above the drain conduction edge only for a drain bias above about 0.8 V, which corresponds to the gap less the barrier height. Below that, band-to-band tunnelling between these regions is closed in this simple band picture. A large drain bias also distorts the barrier, and the symmetric parabola must then be replaced by the actual potential. Self-consistent electrostatics, gate leakage and confinement shifts of the gap are not included. The numerical output below lists the values for the other temperatures.

## Computed results

```
Transmission of parabola: (E-V0)/(hbar omega), wave eq., formula
   -0.8  0.00652  0.00652
   -0.3  0.13182  0.13182
    0.0  0.49999  0.50000
    0.3  0.86819  0.86818
    0.8  0.99348  0.99348
Thermal average: x, quadrature, x/sin x
  0.5  1.04291  1.04291
  1.5  1.50377  1.50377
  2.5  4.17730  4.17730
  3.0  21.25850  21.25850
Inputs: V0 0.30 eV, base width 15 nm, T 300 K
Masses/m0: Si 0.19, Si heavy 0.92, InGaAs 0.045
kT at use temperature: 25.85 meV
Si: hbar omega 65.41 meV, x 1.2650, Tc 120.8 K
  x/sin x 1.3265, 1+x^2/6 1.2667, cut parabola 1.3122
  peak 4.11 meV, mean 10.32 meV from top; share below top 0.389
InGaAs: hbar omega 134.40 meV, x 2.5993, Tc 248.2 K
  x/sin x 5.0367, 1+x^2/6 2.1261, cut parabola 5.2593
  peak -33.52 meV, mean -111.53 meV from top; share below top 0.858
Si floor estimate at Tc, ln(1+exp(V0/kTc)): 28.82
Si kappa: T(K), x/sin x, cut parabola, sech^2, degenerate source
  400.0  1.1674  1.153  1.182  1.153
  300.0  1.3265  1.312  1.341  1.312
  200.0  2.0035  2.006  1.96  2.005
  150.0  4.4063  4.471  3.603  4.423
  120.8  diverges  36.89  9.216  28.32
  77.0  diverges  5.909e+07  6307  7.648e+06
Tall sech^2 at 200 K, 4 V0 and 16 V0: deviation -0.693%, -0.186%
Source Fermi level above its band edge: 0.05 eV
Heavy Si valley: x 0.5749, x/sin x 1.0573
Si nonparabolicity 0.5 /eV: kappa 1.3265 -> 1.3340
InGaAs nonparabolicity 1.2 /eV: kappa 4.6108 -> 6.8819
Mobility 200 cm2/Vs: mean free path 8.38 nm
kT layer (full width) 4.40 nm, scattering factor 0.655
Peak field at barrier base: 0.80 MV/cm
Si gap 1.12 eV: band-to-band overlap needs drain bias > 0.82 V
```
